**Franck–Condon narrowing of a hydrogen tunnelling band**

The program tests $J_{\rm eff}=Je^{-S}$ with $S=\tfrac12\sum_\nu\Delta_\nu^2\coth(\hbar\omega_\nu/2k_BT)$, where $J$ is the bare matrix element and $\Delta_\nu$ the change in dimensionless displacement of mode $\nu$ during a hop. It asserts the Gaussian overlap, the thermal average and the time correlation function against quadrature and explicit oscillator matrices. Diagonalization of small hydrogen–phonon models tests the band narrowing, the second-order hop and the $J^2$ scaling of the relative correction to the two-site splitting. For a three-site ring the computed width ratio is 0.5270, against 0.5273 from the formula. The crystal example has the lattice constant and atomic mass of niobium, but its central springs make the shear constant $C_{44}$ more than twice that of niobium, so its figures are not predictions for niobium. For this model, a wavevector sum gives $S(0)=2.364$ and a separate real-space calculation with 250 atoms gives 2.359; the program asserts agreement within 1%. The bandwidth falls from 40 to 3.76 meV at zero temperature. The phonon-assisted hopping rate to one neighbour reaches $J_{\rm eff}/\hbar$ near 130 K. The estimated electron dephasing rate in a normal metal reaches the corresponding value, with $J_{\rm eff}$ further reduced by the electrons, near 13 K.

## Numerical check

```python
# Result under test: a hydrogen atom that tunnels between equivalent sites of a
# harmonic host has its matrix element J reduced to
#     J_eff(T) = J exp(-S(T)),  S(T) = 1/2 sum_v D_v^2 coth(hbar w_v / 2 kB T),
# and its zero-phonon band is narrowed by exp(-S(0)) to first order in J.
# D_v: change of the dimensionless displacement of mode v (frequency w_v) when
# hydrogen moves to a neighbouring site.  lambda = sum_v hbar w_v D_v^2.
# Model tests use hbar = w = 1; the crystal example uses SI units internally.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

hbar, kB, eV = const.hbar, const.k, const.e
meV = 1e-3 * eV

# ---------- overlap and thermal averages for one oscillator ----------
x = np.linspace(-12, 12, 4001)
shift = 1.3                                  # dimensionless amplitude D
centre = np.sqrt(2) * shift                  # same shift as a position
gauss0 = np.pi**-0.25 * np.exp(-x**2 / 2)
gauss1 = np.pi**-0.25 * np.exp(-(x - centre)**2 / 2)
assert abs(simpson(gauss0 * gauss1, x=x) - np.exp(-shift**2 / 2)) < 1e-9

size, amp, temp = 120, 0.9, 1.0
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
displace = expm(amp * (lower.T - lower))
level = np.arange(size)
prob = np.exp(-level / temp)
prob /= prob.sum()
coth1 = 1 / np.tanh(0.5 / temp)
mean_D = np.sum(prob * np.diag(displace))
assert abs(mean_D - np.exp(-0.5 * amp**2 * coth1)) < 1e-8
for time in (0.7, 2.5):
    phase = np.exp(1j * level * time)
    moved = phase[:, None] * displace * phase.conj()[None, :]
    corr = np.sum(prob * np.diag(moved @ displace.T))
    formula = np.exp(-amp**2 * ((1 - np.cos(time)) * coth1 + 1j * np.sin(time)))
    assert abs(corr - formula) < 1e-8


# ---------- full diagonalization of hydrogen plus oscillators ----------
def polaron_levels(shifts, hopping, cutoff, count):
    """Lowest levels; shifts[site, mode], all oscillator quanta equal to 1."""
    shifts = np.asarray(shifts, float)
    sites, modes = shifts.shape
    low = np.diag(np.sqrt(np.arange(1, cutoff)), 1)
    dim = cutoff**modes
    number, position = [], []
    for m in range(modes):
        left, right = np.eye(cutoff**m), np.eye(cutoff**(modes - m - 1))
        number.append(np.kron(np.kron(left, low.T @ low), right))
        position.append(np.kron(np.kron(left, low + low.T), right))
    ham = np.kron(hopping, np.eye(dim))
    for s in range(sites):
        block = slice(s * dim, (s + 1) * dim)
        for m in range(modes):
            g = shifts[s, m]
            ham[block, block] += number[m] - g * position[m] + g**2 * np.eye(dim)
    return eigh(ham, eigvals_only=True, subset_by_index=[0, count - 1])


def two_site_ratio(S, J, cutoff=80):
    """True splitting divided by the first-order value 2 J exp(-S)."""
    g = np.sqrt(2 * S)
    lev = polaron_levels([[-g / 2], [g / 2]], -J * np.array([[0, 1], [1, 0]]),
                         cutoff, 2)
    return (lev[1] - lev[0]) / (2 * J * np.exp(-S))


err_small = two_site_ratio(0.5, 0.02) - 1
err_double = two_site_ratio(0.5, 0.04) - 1
assert abs(err_small) < 1e-3 and 3.8 < err_double / err_small < 4.2

# Periodic ring of three sites, each with its own oscillator: band width.
# Averaging over the sign of J removes the second-order part of the width.
g_ring, J_ring = 0.8, 0.02
ring = np.ones((3, 3)) - np.eye(3)
plus = polaron_levels(g_ring * np.eye(3), -J_ring * ring, 8, 3)
minus = polaron_levels(g_ring * np.eye(3), J_ring * ring, 8, 3)
ring_width = 0.5 * ((plus[1] - plus[0]) + (minus[2] - minus[0]))
ring_ratio = ring_width / (3 * J_ring)
assert abs(ring_ratio / np.exp(-g_ring**2) - 1) < 5e-3

# Open path of three sites: second-order hop through the middle site.
tau1 = np.linspace(0, 40, 8001)


def second_order(a, b):
    kernel = np.exp(-a * b * np.exp(-tau1)) - 1
    return np.exp(-(a**2 + b**2) / 2) * simpson(kernel, x=tau1)


g_path, J_path = np.array([0.0, 1.0, 0.4]), 0.01
links = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]])
exact = polaron_levels(g_path[:, None], -J_path * links, 40, 3)
first = -J_path * links * np.exp(-0.5 * (g_path[:, None] - g_path)**2)
second = np.zeros((3, 3))
for i, j, k in itertools.product(range(3), repeat=3):
    if links[i, j] and links[j, k]:
        second[i, k] -= J_path**2 * second_order(g_path[j] - g_path[i],
                                                 g_path[k] - g_path[j])
without = first + np.diag(np.diag(second))
assert np.max(abs(np.linalg.eigvalsh(first + second) - exact)) < 5e-6
assert np.max(abs(np.linalg.eigvalsh(without) - exact)) > 1.5e-5

# ---------- host crystal: bcc with central springs ----------
a_lat = 0.33e-9
mass = 93 * const.atomic_mass
c_long = 5000.0
dipole = 3.3 * eV
J = 5 * meV
spring1 = (2 * mass / a_lat**3) * c_long**2 * a_lat / 2
spring2 = 2 * spring1 / 3
near = [np.array(v) / 2 for v in itertools.product((-1, 1), repeat=3)]
nextn = [s * np.eye(3)[c] for c in range(3) for s in (-1, 1)]
bonds = [(v, spring1) for v in near] + [(v, spring2) for v in nextn]


def host_modes(q):
    """Frequencies and polarizations; q in units of 1/lattice constant."""
    dyn = np.zeros((len(q), 3, 3))
    for v, k in bonds:
        unit = v / np.linalg.norm(v)
        dyn += k / mass * (1 - np.cos(q @ v))[:, None, None] * np.outer(unit, unit)
    w2, vec = np.linalg.eigh(dyn)
    return np.sqrt(w2), vec


for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    q_small = 0.01 * np.array(direction) / np.linalg.norm(direction)
    speed = host_modes(q_small[None, :])[0][0] * a_lat / 0.01
    target = c_long * np.array([1 / np.sqrt(3), 1 / np.sqrt(3), 1])
    assert np.allclose(speed, target, rtol=1e-3)

cells = np.array(list(itertools.product(range(-3, 4), repeat=3)), float)
host_atoms = np.vstack([cells, cells + 0.5])


def force_pattern(site):
    """Host atoms pushed by hydrogen at site, and the forces on them."""
    r = host_atoms - site
    dist = np.linalg.norm(r, axis=1)
    coef = np.where(abs(dist - np.sqrt(5) / 4) < 1e-6, 7 / 4, 0.0)
    coef += np.where(abs(dist - np.sqrt(13) / 4) < 1e-6, 1 / 4, 0.0)
    keep = coef > 0
    return host_atoms[keep], (dipole / a_lat) * coef[keep, None] * r[keep]


def is_tetrahedral(p):
    f = np.mod(p, 1)
    return np.allclose(np.sort(np.minimum(f, 1 - f)), [0, 0.25, 0.5])


jumps = [np.array(v) / 4 for v in itertools.product((-1, 0, 1), repeat=3)
         if np.count_nonzero(v) == 2]


def neighbours(p):
    return [p + v for v in jumps if is_tetrahedral(p + v)]


site_B = np.array([0.5, 0.25, 0.0])
around_B = neighbours(site_B)
assert len(around_B) == 4
atoms_B, force_B = force_pattern(site_B)
tensor = (atoms_B - site_B).T @ force_B * a_lat
assert np.allclose(tensor, dipole * np.eye(3), atol=1e-9 * dipole)
assert np.allclose(force_B.sum(axis=0), 0, atol=1e-9 * dipole / a_lat)


def q_mesh(n):
    prim = 0.5 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
    recip = 2 * np.pi * np.linalg.inv(prim).T
    frac = (np.array(list(itertools.product(range(n), repeat=3))) + 0.5) / n
    return frac @ recip


def amplitudes(site, q, w, vec):
    """Dimensionless mode displacements caused by hydrogen at site."""
    pos, force = force_pattern(site)
    f_q = np.exp(-1j * q @ pos.T) @ force
    return np.einsum('qcn,qc->qn', vec, f_q) / np.sqrt(2 * hbar * mass * w**3 * len(q))


def exponent(D2, w, T):
    factor = 1.0 if T == 0 else 1 / np.tanh(hbar * w / (2 * kB * T))
    return 0.5 * np.sum(D2 * factor)


q_coarse = q_mesh(14)
w_c, vec_c = host_modes(q_coarse)
D2_c = abs(amplitudes(around_B[0], q_coarse, w_c, vec_c)
           - amplitudes(site_B, q_coarse, w_c, vec_c))**2
q = q_mesh(20)
w, vec = host_modes(q)
amp_B = amplitudes(site_B, q, w, vec)
amp_near = [amplitudes(p, q, w, vec) for p in around_B]
S_bonds = [exponent(abs(f - amp_B)**2, w, 0) for f in amp_near]
assert np.ptp(S_bonds) < 1e-6 * S_bonds[0]          # all four hops alike
D2 = abs(amp_near[0] - amp_B)**2
S0 = exponent(D2, w, 0)
reorg = np.sum(hbar * w * D2)
assert abs(exponent(D2_c, w_c, 0) / S0 - 1) < 5e-3
assert abs(exponent(D2_c, w_c, 300) / exponent(D2, w, 300) - 1) < 1e-2

# Independent road: normal modes of a periodic crystal in real space.
L = 5
points = [tuple(2 * np.array(c) + b) for c in itertools.product(range(L), repeat=3)
          for b in (0, 1)]
index = {tuple(int(t) for t in p): n for n, p in enumerate(points)}


def find(p):
    return index[tuple(int(t) for t in np.mod(np.rint(2 * np.asarray(p)), 2 * L))]


hess = np.zeros((3 * len(points), 3 * len(points)))
for p, n in index.items():
    for v, k in bonds:
        m = find(np.array(p) / 2 + v)
        block = k * np.outer(v, v) / (v @ v)
        hess[3*n:3*n+3, 3*n:3*n+3] += block
        hess[3*n:3*n+3, 3*m:3*m+3] -= block
push = np.zeros(3 * len(points))
for site, sign in ((around_B[0], 1), (site_B, -1)):
    for p, f in zip(*force_pattern(site)):
        m = find(p)
        push[3*m:3*m+3] += sign * f
w2_real, normal = np.linalg.eigh(hess / mass)
w_real = np.sqrt(w2_real[3:])
moved_Q = (normal.T @ push)[3:] / np.sqrt(mass) / w_real**2
S0_real = np.sum(w_real * moved_Q**2) / (4 * hbar)
assert abs(S0_real / S0 - 1) < 1e-2

# ---------- band of the net of tetrahedral sites ----------
net = [np.array(p) for p in itertools.product((0, 0.25, 0.5, 0.75), repeat=3)
       if is_tetrahedral(np.array(p))]
assert len(net) == 12
net_index = {tuple(p): n for n, p in enumerate(net)}
band = []
for kvec in itertools.product(2 * np.pi * np.arange(5) / 5, repeat=3):
    bloch = np.zeros((12, 12), complex)
    for p, n in zip(net, range(12)):
        for r in neighbours(p):
            bloch[n, net_index[tuple(np.mod(r, 1))]] -= np.exp(1j * np.dot(kvec, r - p))
    band.extend(np.linalg.eigvalsh(bloch))
width_factor = max(band) - min(band)
assert abs(width_factor - 8) < 1e-9
J_eff = J * np.exp(-S0)

# ---------- phonon-assisted hopping and loss of coherence ----------
bins = 600
slot = (w / w.max() * bins * 0.999999).astype(int).ravel()
weight = np.bincount(slot, D2.ravel(), bins)
w_sum = np.bincount(slot, (D2 * w).ravel(), bins)
filled = weight > 0
weight, w_bin = weight[filled], w_sum[filled] / weight[filled]
t = np.linspace(0, 1e-12, 4001)
cos_t, sin_t = np.cos(np.outer(t, w_bin)), np.sin(np.outer(t, w_bin))
taper = np.where(t < 0.5e-12, 1.0, np.cos(np.pi * (t / 1e-12 - 0.5))**2)


def hop_rate(T, shifted=False):
    """Golden-rule rate to one neighbour; shifted moves the time path."""
    half = hbar * w_bin / (2 * kB * T)
    twoS = np.sum(weight / np.tanh(half))
    if shifted:
        corr_t = np.exp(-twoS + cos_t @ (weight / np.sinh(half)))
    else:
        corr_t = np.exp(-twoS + cos_t @ (weight / np.tanh(half))
                        - 1j * (sin_t @ weight)).real
    return 2 * (J / hbar)**2 * simpson((corr_t - np.exp(-twoS)) * taper, x=t)


for T in (100, 300):
    assert abs(hop_rate(T) / hop_rate(T, True) - 1) < 0.05
rate_300 = hop_rate(300, True)
rate_classical = J**2 / hbar * np.sqrt(np.pi / (reorg * kB * 300)) \
    * np.exp(-reorg / (4 * kB * 300))
assert abs(rate_classical / rate_300 - 1) < 0.10


def incoherence(T):
    return hbar * hop_rate(T, True) / (J * np.exp(-exponent(D2, w, T)))


T_cross = brentq(lambda T: incoherence(T) - 1, 30, 300, xtol=0.01)

# ---------- size of what the model leaves out ----------
w_eff = reorg / (2 * S0) / hbar
ratio_two_site = two_site_ratio(S0, J / (hbar * w_eff), 120)

tau = np.linspace(0, 1e-12, 2001)
step_in = amp_B - amp_near[0]
second_hops = []
for p, f in zip(around_B[1:], amp_near[1:]):
    cross = np.real(np.conj(step_in) * (f - amp_B)).ravel()
    kernel = [np.exp(-np.sum(cross * np.exp(-w.ravel() * s))) - 1 for s in tau]
    paths = sum(np.allclose(r, s) for r in neighbours(p)
                for s in neighbours(around_B[0]))
    second_hops.append(paths * J_eff / hbar * simpson(kernel, x=tau))
largest_second = max(second_hops, key=abs)

K_el, vib_H = 0.05, 100 * meV
J_el = (J_eff * vib_H**(-K_el))**(1 / (1 - K_el))
T_el = J_el / (2 * np.pi * K_el * kB)
# Check of the electron dephasing rate 2 pi K kB T / hbar (hbar = kB T = 1).
w_el = (np.arange(100000) + 0.5) * 5e-4


def electron_loss(time):
    return 2 * K_el * np.sum((1 - np.cos(w_el * time)) / np.tanh(w_el / 2) / w_el) * 5e-4


slope = (electron_loss(40) - electron_loss(20)) / 20
assert abs(slope / (2 * np.pi * K_el) - 1) < 1e-2

u_rms = np.sqrt(np.sum(hbar / (2 * mass * w)) / (3 * len(q)))
barrier = 150 * meV
force1 = 7 / 4 * dipole / a_lat * np.sqrt(5) / 4
sensitivity = np.log(vib_H / J) / (2 * barrier)
gate_factor = np.exp(0.5 * (sensitivity * force1 * u_rms)**2)


def detuning(cells_away):
    other = amp_B * np.exp(-1j * q[:, :1] * cells_away)
    return -np.sum(2 * hbar * w * np.real(np.conj(amp_near[0] - amp_B) * other))


# ---------- output ----------
print(f"ring test: width ratio {ring_ratio:.4f}, formula {np.exp(-g_ring**2):.4f}")
print(f"lattice constant {a_lat*1e9:.2f} nm, host mass {mass/const.atomic_mass:.0f} u")
print(f"longitudinal sound speed {c_long/1e3:.1f} km/s")
print(f"force dipole {dipole/eV:.1f} eV, bare J {J/meV:.1f} meV")
print(f"springs: first {spring1:.1f} N/m, second {spring2:.1f} N/m")
print(f"force on a first-shell host atom {force1/eV*1e-9:.2f} eV/nm")
print(f"hop distance {a_lat*1e9/np.sqrt(8):.4f} nm")
print(f"highest phonon energy on mesh {hbar*w.max()/meV:.2f} meV")
print(f"S(0) from wavevector sum {S0:.4f}")
print(f"S(0) from real-space crystal {S0_real:.4f}")
print(f"reorganization energy lambda {reorg/meV:.2f} meV")
print(f"lambda/4 {reorg/4/meV:.2f} meV")
print(f"mean phonon energy lambda/(2 S0) {hbar*w_eff/meV:.2f} meV")
print(f"narrowing factor exp(-S0) {np.exp(-S0):.5f}")
print(f"J_eff at 0 K {J_eff/meV:.5f} meV = {J_eff/eV*1e6:.2f} microeV")
print(f"band width / J {width_factor:.4f}")
print(f"bare band width {width_factor*J/meV:.2f} meV")
print(f"dressed band width {width_factor*J_eff/meV:.4f} meV")
for T in (2, 50, 100, 300):
    S_T = exponent(D2, w, T)
    print(f"T {T} K: S {S_T:.4f}, J_eff {J*np.exp(-S_T)/meV:.3e} meV")
for T in (50, 100, 300):
    print(f"T {T} K: hbar*rate {hbar*hop_rate(T, True)/meV:.3e} meV, "
          f"over J_eff {incoherence(T):.3e}")
print(f"rate at 300 K: full {rate_300:.3e} 1/s, classical {rate_classical:.3e} 1/s")
print(f"phonon-assisted rate to one neighbour equals J_eff/hbar at {T_cross:.1f} K")
print(f"one-mode two-site splitting / first-order value {ratio_two_site:.4f}")
print(f"largest second-neighbour hop / J_eff {largest_second:.4f}")
print(f"electron coupling K {K_el:.2f}, cutoff {vib_H/meV:.0f} meV (rough)")
print(f"J_eff with electrons {J_el/meV:.5f} meV, factor {J_el/J_eff:.3f}")
print(f"normal-metal electron dephasing equals it at {T_el:.2f} K")
print(f"host zero-point rms displacement {u_rms*1e12:.2f} pm per axis")
print(f"barrier above level {barrier/meV:.0f} meV (rough)")
print(f"zero-point barrier-modulation factor on J, estimate {gate_factor:.3f}")
print(f"Boltzmann factor of excited hydrogen at 300 K {np.exp(-vib_H/(kB*300)):.4f}")
for n in (3, 6):
    print(f"detuning of one site pair by hydrogen {n*a_lat*1e9:.2f} nm away {detuning(n)/meV:.4f} meV")
print(f"dilation difference that detunes by the band width "
      f"{width_factor*J_eff/dipole:.2e}")
print("every check passed")
```

Output:

```
ring test: width ratio 0.5270, formula 0.5273
lattice constant 0.33 nm, host mass 93 u
longitudinal sound speed 5.0 km/s
force dipole 3.3 eV, bare J 5.0 meV
springs: first 35.5 N/m, second 23.6 N/m
force on a first-shell host atom 9.78 eV/nm
hop distance 0.1167 nm
highest phonon energy on mesh 28.15 meV
S(0) from wavevector sum 2.3643
S(0) from real-space crystal 2.3593
reorganization energy lambda 104.51 meV
lambda/4 26.13 meV
mean phonon energy lambda/(2 S0) 22.10 meV
narrowing factor exp(-S0) 0.09402
J_eff at 0 K 0.47009 meV = 470.09 microeV
band width / J 8.0000
bare band width 40.00 meV
dressed band width 3.7607 meV
T 2 K: S 2.3643, J_eff 4.701e-01 meV
T 50 K: S 2.4171, J_eff 4.459e-01 meV
T 100 K: S 2.8416, J_eff 2.917e-01 meV
T 300 K: S 6.1341, J_eff 1.084e-02 meV
T 50 K: hbar*rate 1.434e-02 meV, over J_eff 3.216e-02
T 100 K: hbar*rate 1.280e-01 meV, over J_eff 4.389e-01
T 300 K: hbar*rate 3.268e-01 meV, over J_eff 3.015e+01
rate at 300 K: full 4.965e+11 1/s, classical 4.714e+11 1/s
phonon-assisted rate to one neighbour equals J_eff/hbar at 131.7 K
one-mode two-site splitting / first-order value 1.0092
largest second-neighbour hop / J_eff 0.0311
electron coupling K 0.05, cutoff 100 meV (rough)
J_eff with electrons 0.35454 meV, factor 0.754
normal-metal electron dephasing equals it at 13.10 K
host zero-point rms displacement 3.58 pm per axis
barrier above level 150 meV (rough)
zero-point barrier-modulation factor on J, estimate 1.063
Boltzmann factor of excited hydrogen at 300 K 0.0209
detuning of one site pair by hydrogen 0.99 nm away -0.7343 meV
detuning of one site pair by hydrogen 1.98 nm away -0.0147 meV
dilation difference that detunes by the band width 1.14e-03
every check passed
```
